# How Heavy Interface Doping Reverses Rectification in a Schottky Contact: a numerical check

```python
"""Result under test: in thermionic-field emission through a Schottky barrier,
ln|J| has forward slope tanh(x)/E00 and reverse slope 1/kT - tanh(x)/E00,
x = E00/kT, so the reverse slope is larger when tanh(x) < x/2 (x > 1.915).
Symbols: phi barrier, xi = Ec - EF in the bulk, bending = phi - xi - bias,
e = energy above the bulk band edge, E00 = (hbar/2) sqrt(N/(m eps)).
Energies in eV, lengths in nm, donor densities in cm^-3 unless noted.
Bias is positive in the forward direction."""
import numpy as np
from scipy import constants as sc
from scipy.integrate import trapezoid
from scipy.optimize import brentq
from scipy.special import expit

K_EV = sc.k / sc.e
H2M = sc.hbar**2 / (2 * sc.m_e * sc.e) * 1e18       # hbar^2/2m0, eV nm^2

# Rough typical values for a metal contact on n-type germanium
PHI, EPS_R, M_LONG, M_TRANS = 0.60, 16.0, 1.6, 0.08
T_COLD, T_ROOM, GAP_COLD, GAP_ROOM = 77.0, 300.0, 0.73, 0.66
V_READ = 0.04
METAL_DEPTH = 5.0                                   # metal band below its EF
MASS_100 = 1 / (1 / (3 * M_LONG) + 2 / (3 * M_TRANS))
MASS_111 = 1 / (1 / (9 * M_LONG) + 8 / (9 * M_TRANS))  # three oblique valleys


def e00_of(donors, mass):
    return sc.hbar / 2 * np.sqrt(donors * 1e6 /
                                 (mass * sc.m_e * EPS_R * sc.epsilon_0))


def width_of(bending, donors):
    """Depletion width from Poisson's equation, nm."""
    return 1e9 * np.sqrt(2 * EPS_R * sc.epsilon_0 * bending /
                         (sc.e * donors * 1e6))


def xi_of(donors, temperature):
    """Band edge minus Fermi level from Fermi-Dirac filling of four valleys."""
    m_dos = (M_LONG * M_TRANS**2)**(1 / 3) * sc.m_e
    n_c = 8 * (m_dos * sc.k * temperature /
               (2 * np.pi * sc.hbar**2))**1.5 * 1e-6
    s = np.linspace(0, 9, 4001)

    def excess(eta):
        filling = trapezoid(2 * s**2 * expit(eta - s**2), s)
        return np.log(2 / np.sqrt(np.pi) * filling * n_c / donors)
    return -K_EV * temperature * brentq(excess, -15, 40)


def closed_log_t(e00):
    def log_t(e, bending):
        a = np.minimum(e / bending, 1.0)
        root = np.sqrt(1 - a)
        return -bending / e00 * (root - a * np.arctanh(root))
    return log_t


def numeric_log_t(donors, mass, gap=np.inf, image=False):
    """WKB by quadrature on the Poisson barrier, with optional extra physics."""
    def log_t(e, bending):
        width = width_of(bending, donors)
        count = 1000
        z = (np.arange(count) + 0.5) * width / count
        edge = bending * (1 - z / width)**2
        if image:
            edge = edge - sc.e * 1e9 / (16 * np.pi * EPS_R * sc.epsilon_0 * z)
        depth = edge[None, :] - np.asarray(e)[:, None]
        kappa2 = np.maximum(depth * (1 - depth / gap), 0) * (depth > 0)
        return -2 * np.sqrt(kappa2 * mass / H2M).sum(axis=1) * width / count
    return log_t


def traverse(kappa2_rows, dz, mass, v_exit, v_entry):
    """Flux transmission; rows run from the exit side to the entry side."""
    psi = np.ones_like(v_exit, dtype=complex)
    flow = 1j * v_exit                              # psi'/mass
    for row in kappa2_rows:
        kap = np.sqrt(row + 0j)
        c, s = np.cosh(kap * dz), np.sinh(kap * dz)
        psi, flow = (psi * c - mass * flow * s / kap,
                     flow * c - psi * kap * s / mass)
    incoming = (psi + flow / (1j * v_entry)) / 2
    return v_exit / (v_entry * np.abs(incoming)**2)


def wave_log_t(e00, mass, phi, from_metal=True):
    """Wave-equation transmission, free-electron metal on the other side."""
    def log_t(e, bending):
        e = np.asarray(e, dtype=float)
        width = np.sqrt(bending * H2M / mass) / e00
        count = 1500
        z = (np.arange(count) + 0.5) / count
        rows = (bending * (1 - z[:, None])**2 - e[None, :]) * mass / H2M
        v_semi = np.sqrt(mass * e / H2M) / mass
        v_metal = np.sqrt((METAL_DEPTH + e + phi - bending) / H2M)
        if from_metal:
            t = traverse(rows[::-1], width / count, mass, v_semi, v_metal)
        else:
            t = traverse(rows, width / count, mass, v_metal, v_semi)
        return np.log(t)
    return log_t


def log_supply(z_low, v):
    """log of the difference of the two Fermi supply functions, units of kT."""
    q = -np.expm1(-v)
    near = np.log(np.log1p(q / (np.exp(np.minimum(z_low, 30)) + np.exp(-v))))
    return np.where(z_low > 30, np.log(q) - z_low, near)


def log_current(bias, phi, xi, kt, log_t, count=4001):
    """ln of |J| / (A* T^2), full Fermi statistics."""
    bending = phi - xi - bias
    e = np.linspace(1e-9, 1, count) * (bending + 40 * kt)
    z_low = (e + xi + min(bias, 0)) / kt
    lw = log_t(e, bending) + log_supply(z_low, abs(bias) / kt)
    return lw.max() + np.log(trapezoid(np.exp(lw - lw.max()), e / kt))


def log_ratio(v, phi, xi, kt, log_t, count=4001):
    """ln of reverse over forward current at equal bias size."""
    return (log_current(-v, phi, xi, kt, log_t, count)
            - log_current(v, phi, xi, kt, log_t, count))


# --- Closed WKB exponent against quadrature of the Poisson barrier
kt = K_EV * T_COLD
donors = 2e18
e00, xi = e00_of(donors, MASS_100), xi_of(donors, T_COLD)
bending0 = PHI - xi
samples = np.array([0.01, 0.1, 0.3])
closed = closed_log_t(e00)(samples, bending0)
direct = numeric_log_t(donors, MASS_100)(samples, bending0)
assert np.allclose(closed, direct, rtol=3e-3)

# --- WKB energy slope against the wave equation for a thick barrier
pair = np.array([0.295, 0.305])
wave_slope = np.diff(wave_log_t(0.01, MASS_100, 1.0)(pair, 1.0))[0] / 0.01
wkb_slope = np.diff(closed_log_t(0.01)(pair, 1.0))[0] / 0.01
assert abs(wave_slope / wkb_slope - 1) < 0.02

# --- Equal transmission in both directions
there = wave_log_t(e00, MASS_100, PHI)(samples, bending0)
back = wave_log_t(e00, MASS_100, PHI, from_metal=False)(samples, bending0)
assert np.allclose(there, back, atol=1e-5)

# --- Detailed balance: one-way fluxes with Pauli factors, double integral
e = np.linspace(1e-9, 1, 1500) * (bending0 - V_READ + 40 * kt)
side = np.linspace(0, 40 * kt, 801)
total = e[:, None] + side[None, :]
f_s, f_m = expit(-(total + xi) / kt), expit(-(total + xi + V_READ) / kt)
hole_s, hole_m = expit((total + xi) / kt), expit((total + xi + V_READ) / kt)
trans = np.exp(closed_log_t(e00)(e, bending0 - V_READ))
out_flux = trapezoid(trans * trapezoid(f_s * hole_m, side, axis=1), e) / kt**2
in_flux = trapezoid(trans * trapezoid(f_m * hole_s, side, axis=1), e) / kt**2
net = np.exp(log_current(V_READ, PHI, xi, kt, closed_log_t(e00)))
assert abs(in_flux / out_flux * np.exp(V_READ / kt) - 1) < 1e-6
assert abs(out_flux * -np.expm1(-V_READ / kt) / net - 1) < 3e-3

# --- Slopes, prefactor and peak in the high-barrier limit (kT = 1)
HIGH = 2000.0
slope_rows = []
for x in (1.0, 1.915, 2.2):
    law = closed_log_t(x)
    fwd = (log_current(20, HIGH, 0, 1, law, 20001)
           - log_current(10, HIGH, 0, 1, law, 20001)) / 10
    rev = (log_current(-20, HIGH, 0, 1, law, 20001)
           - log_current(-10, HIGH, 0, 1, law, 20001)) / 10
    inv_e0 = np.tanh(x) / x
    assert abs(fwd - (inv_e0 - 0.5 / HIGH)) < 1e-4
    assert abs(rev - (1 - inv_e0 + 0.5 / HIGH)) < 1e-4
    u = HIGH - 20
    saddle = 0.5 * np.log(4 * np.pi * x * u * np.tanh(x)) \
        - np.log(np.cosh(x)) - u * inv_e0
    assert abs(log_current(20, HIGH, 0, 1, law, 20001) - saddle) < 0.01
    # reverse bias at which the Boltzmann peak meets the metal Fermi level
    v_edge = HIGH / np.sinh(x)**2
    grid = np.linspace(1e-6, 1, 200001) * (HIGH + v_edge)
    peak = grid[np.argmax(law(grid, HIGH + v_edge) - grid)]
    assert abs(peak - v_edge) < 1e-3 * HIGH
    slope_rows.append((x, fwd, rev))

x_limit = brentq(lambda x: np.tanh(x) - x / 2, 1, 3)
crossings = {}
for barrier in (100, 400, 2000):
    crossings[barrier] = brentq(lambda x: log_ratio(
        4, barrier, 0, 1, closed_log_t(x), 20001), 1.2, 3.0)
assert abs(crossings[2000] - x_limit) < 0.005

# --- Germanium contact at low temperature
table = []
for n in (2e17, 1e18, 2e18, 4e18):
    e_n, xi_n = e00_of(n, MASS_100), xi_of(n, T_COLD)
    x = e_n / kt
    f_slope = np.tanh(x) / e_n
    u = PHI - xi_n
    r_law = np.exp(V_READ * (1 / kt - 2 * f_slope)) * np.sqrt(
        (u + V_READ) / (u - V_READ))
    r_full = np.exp(log_ratio(V_READ, PHI, xi_n, kt, closed_log_t(e_n)))
    v_edge = PHI / np.sinh(x)**2 + xi_n
    table.append((n, e_n, x, xi_n, f_slope, 1 / kt - f_slope,
                  r_law, r_full, v_edge))
assert table[0][7] < 0.2 and table[2][7] > 1.2
n_law = donors * (x_limit * kt / e00)**2
n_full = 10**brentq(lambda g: log_ratio(
    V_READ, PHI, xi_of(10**g, T_COLD), kt,
    closed_log_t(e00_of(10**g, MASS_100))), np.log10(2e17), np.log10(2e18))
law = closed_log_t(e00)
assert log_ratio(0.3, PHI, xi, kt, law) < 0
v_return = brentq(lambda v: log_ratio(v, PHI, xi, kt, law), V_READ, 0.3)

# --- Current densities, A/cm^2
valley = np.sqrt(M_TRANS**2 / 3 + 2 * M_LONG * M_TRANS / 3)
richardson = 4 * valley * 4 * np.pi * sc.m_e * sc.k**2 * sc.e / sc.h**3 * 1e-4
j_fwd = richardson * T_COLD**2 * np.exp(log_current(V_READ, PHI, xi, kt, law))
j_rev = richardson * T_COLD**2 * np.exp(log_current(-V_READ, PHI, xi, kt, law))

# --- Effects left out of the model, for the contact with 2e18 donors
# The two-band runs use germanium's indirect gap, which overstates the ratio.
# L-valley electrons that keep their transverse momentum decay across the gap
# at L, about two electronvolts, which gives a cold ratio of about three.
def ratio_with(log_t, n=donors, temperature=T_COLD):
    return np.exp(log_ratio(V_READ, PHI, xi_of(n, temperature),
                            K_EV * temperature, log_t, 701))


r_base = table[2][7]
r_image = ratio_with(numeric_log_t(donors, MASS_100, image=True))
r_band = ratio_with(numeric_log_t(donors, MASS_100, gap=GAP_COLD))
r_wave = ratio_with(wave_log_t(e00, MASS_100, PHI))
r_111 = ratio_with(closed_log_t(e00_of(donors, MASS_111)))
r_warm = ratio_with(closed_log_t(e00), temperature=T_ROOM)
assert r_band > r_base and r_wave > 1 and r_warm < 1
dense = np.logspace(np.log10(5e18), 20, 9)
room_one = [ratio_with(closed_log_t(e00_of(n, MASS_100)), n, T_ROOM)
            for n in dense]
room_two = [ratio_with(numeric_log_t(n, MASS_100, gap=GAP_ROOM), n, T_ROOM)
            for n in dense]
width = width_of(bending0, donors)
field = 2 * bending0 / width                        # V/nm
lowering = np.sqrt(sc.e * field * 1e9 / (4 * np.pi * EPS_R * sc.epsilon_0))
MOBILITY, LENGTH_CM = 1000.0, 1e-4                  # rough, cm^2/Vs and cm
drop = max(j_fwd, j_rev) * LENGTH_CM / (sc.e * donors * MOBILITY)

print(f"slope crossing E00/kT, high-barrier law: {x_limit:.4f}")
for x, fwd, rev in slope_rows:
    print(f"phi=2000kT, x={x:.3f}: slopes*kT fwd {fwd:.4f}, rev {rev:.4f}")
for barrier, x in crossings.items():
    print(f"equal currents at 4kT bias, phi={barrier}kT: x={x:.4f}")
print(f"Ge inputs: phi {PHI:.2f} eV, eps_r {EPS_R:.0f}, T {T_COLD:.0f} K")
print(f"masses/m0: long {M_LONG}, trans {M_TRANS}, (100) {MASS_100:.4f}")
print(f"kT {kt:.5f} eV, phi/kT {PHI/kt:.1f}, read bias {V_READ:.2f} V")
for n, e_n, x, xi_n, fs, rs, rl, rf, ve in table:
    print(f"N={n:.0e} cm^-3: E00 {e_n:.5f} eV, x {x:.3f}, xi {xi_n:.5f} eV")
    print(f"  slopes fwd {fs:.1f}, rev {rs:.1f} 1/V; law edge {ve:.4f} V")
    print(f"  |Jrev|/Jfwd: TFE law {rl:.3f}, full integral {rf:.3f}")
print(f"(a negative law edge means no reverse TFE window)")
print(f"crossing donors, slope law: {n_law:.3e} cm^-3")
print(f"crossing donors, full integral at read bias: {n_full:.3e} cm^-3")
print(f"Below: N={donors:.0e} cm^-3")
print(f"ordinary rectification returns above {v_return:.4f} V")
print(f"J forward {j_fwd:.3e}, reverse {j_rev:.3e} A/cm^2")
print(f"A* {richardson:.1f} A/(cm^2 K^2)")
print(f"depletion width {width:.2f} nm, peak field {10*field:.3f} MV/cm")
print(f"ratio, base model: {r_base:.3f}")
print(f"ratio, image force: {r_image:.3f} (lowering {lowering:.4f} eV)")
print(f"ratio, two-band, overstated by indirect gap {GAP_COLD:.2f} eV: {r_band:.3f}")
print(f"ratio, wave equation (metal depth {METAL_DEPTH:.0f} eV): {r_wave:.3f}")
print(f"ratio, (111) oblique valleys, mass {MASS_111:.4f}: {r_111:.3f}")
print(f"ratio, same donors at {T_ROOM:.0f} K: {r_warm:.4f}")
print(f"{T_ROOM:.0f} K scan, N {dense[0]:.0e} to {dense[-1]:.0e} cm^-3:")
print(f"  largest ratio one-band {max(room_one):.3f} "
      f"at N={dense[int(np.argmax(room_one))]:.2e}")
print(f"  largest ratio two-band (overstated by indirect gap {GAP_ROOM:.2f} eV) {max(room_two):.3f} "
      f"at N={dense[int(np.argmax(room_two))]:.2e}")
print(f"donor spacing {1e7*donors**(-1/3):.2f} nm")
print(f"metal Fermi level above bulk band edge at reverse read: "
      f"{V_READ-xi:.4f} eV")
print(f"series drop over {LENGTH_CM*1e7:.0f} nm, mobility "
      f"{MOBILITY:.0f} cm2/Vs: {drop:.1e} V")
print("done: every assertion held")
```

Printed output:

```
slope crossing E00/kT, high-barrier law: 1.9150
phi=2000kT, x=1.000: slopes*kT fwd 0.7613, rev 0.2387
phi=2000kT, x=1.915: slopes*kT fwd 0.4998, rev 0.5003
phi=2000kT, x=2.200: slopes*kT fwd 0.4433, rev 0.5567
equal currents at 4kT bias, phi=100kT: x=1.9447
equal currents at 4kT bias, phi=400kT: x=1.9093
equal currents at 4kT bias, phi=2000kT: x=1.9139
Ge inputs: phi 0.60 eV, eps_r 16, T 77 K
masses/m0: long 1.6, trans 0.08, (100) 0.1171
kT 0.00664 eV, phi/kT 90.4, read bias 0.04 V
N=2e+17 cm^-3: E00 0.00607 eV, x 0.914, xi 0.01217 eV
  slopes fwd 119.2, rev 31.5 1/V; law edge 0.5594 V
  |Jrev|/Jfwd: TFE law 0.032, full integral 0.032
N=1e+18 cm^-3: E00 0.01357 eV, x 2.044, xi 0.00009 eV
  slopes fwd 71.3, rev 79.4 1/V; law edge 0.0417 V
  |Jrev|/Jfwd: TFE law 1.480, full integral 1.077
N=2e+18 cm^-3: E00 0.01918 eV, x 2.891, xi -0.00623 eV
  slopes fwd 51.8, rev 98.9 1/V; law edge 0.0012 V
  |Jrev|/Jfwd: TFE law 7.029, full integral 1.991
N=4e+18 cm^-3: E00 0.02713 eV, x 4.089, xi -0.01418 eV
  slopes fwd 36.8, rev 113.9 1/V; law edge -0.0135 V
  |Jrev|/Jfwd: TFE law 23.256, full integral 2.243
(a negative law edge means no reverse TFE window)
crossing donors, slope law: 8.774e+17 cm^-3
crossing donors, full integral at read bias: 9.523e+17 cm^-3
Below: N=2e+18 cm^-3
ordinary rectification returns above 0.1232 V
J forward 1.920e-06, reverse 3.824e-06 A/cm^2
A* 142.2 A/(cm^2 K^2)
depletion width 23.15 nm, peak field 0.524 MV/cm
ratio, base model: 1.991
ratio, image force: 1.929 (lowering 0.0687 eV)
ratio, two-band, overstated by indirect gap 0.73 eV: 8.261
ratio, wave equation (metal depth 5 eV): 1.820
ratio, (111) oblique valleys, mass 0.0894: 2.400
ratio, same donors at 300 K: 0.3654
300 K scan, N 5e+18 to 1e+20 cm^-3:
  largest ratio one-band 1.050 at N=4.73e+19
  largest ratio two-band (overstated by indirect gap 0.66 eV) 1.775 at N=1.54e+19
donor spacing 7.94 nm
metal Fermi level above bulk band edge at reverse read: 0.0462 eV
series drop over 1000 nm, mobility 1000 cm2/Vs: 1.2e-12 V
done: every assertion held
```
